UNSYMMETRICAL MIXING OF LIKE-CHARGED IONS: LIMITS AND SCALING FOR MgCl₂ WITH LaCl₃

Premises and conventions

Two cations i and j, with charge numbers z_j > z_i > 0, and an anion X of charge number −1 are dissolved in a continuum of relative permittivity ε and density ρ at temperature T. The indexes α and β run over the three ions. The molalities are m_α, and the ionic strength is I = ½ Σ m_α z_α². The volume per unit mass of solvent is taken as 1/ρ at every composition, so the number densities are n_α = N_A ρ m_α. In SI units, with elementary charge e₀, the Bjerrum length ℓ and the inverse screening length κ are given by

ℓ = e₀²/(4π ε₀ ε k_B T),  κ² = 8π ℓ N_A ρ I.  (1)

The screened pair energy at distance r, in units of k_B T, is u_αβ = z_α z_β ℓ e^(−κr)/r. The model is Mayer's expansion of the excess free energy per volume, f, cut off after the Debye–Hückel term and the pair term:

f/(k_B T) = −κ³/(12π) + 2π Σ n_α n_β ∫₀^∞ h(u_αβ) r² dr,
h(u) = 1 − u + u²/2 − e^(−u).  (2)

The sum runs over ordered pairs. Cation–anion pairs have a hard core, inside which e^(−u) is replaced by zero, so that their integrals are finite. Like-charged ions are point charges, except in Question 8. All results, at small and at large I, are those of this model.

For the numbers, i is Mg²⁺, j is La³⁺, X is Cl⁻ and T = 300 K. The solvent is a model with assumed ε = 80 and assumed ρ = 1000 kg/m³.

Question 1. Isolate the part of the free energy that the single salts do not determine.

Solution. Let g = f/(N_A ρ k_B T), the excess free energy per mass of solvent divided by RT. Define the Debye–Hückel parameter A_φ, written A below, by

A = (1/3)(2π N_A ρ ℓ³)^(1/2),  so that κℓ = 6 I^(1/2) A.  (3)

The substitution y = κr turns (2) into g = −4 I^(3/2) A + Σ m_α m_β λ_αβ. For like charges,

λ_αβ = z_α z_β J(x_αβ)/(4I),  x_αβ = z_α z_β κℓ = 6 z_α z_β A√I,  (4)

J(x) = (1/x) ∫₀^∞ h(u) y² dy,  u = (x/y) e^(−y).  (5)

Each λ depends on the composition through I. Electroneutrality, m_X = z_i m_i + z_j m_j, lets the pair sum be regrouped:

Σ m_α m_β λ_αβ = 2m_i m_X B_i + 2m_j m_X B_j + 2m_i m_j θ.  (6)

Here B_i = λ_iX + λ_ii/(2z_i) + z_i λ_XX/2, and B_j is formed in the same way. Setting m_j = 0 or m_i = 0 shows that B_i and B_j are fixed by the single salts at the same I. The remainder is the electrostatic mixing term ᴱθ_ij, written θ:

θ = λ_ij − (z_j/(2z_i)) λ_ii − (z_i/(2z_j)) λ_jj
  = (z_i z_j/(4I)) [J(x_ij) − ½J(x_ii) − ½J(x_jj)].  (7)

The cation–anion integrals, and with them the cation–anion core, have dropped out of θ.

Question 2. Reduce θ by dimensional analysis and find its sign.

Solution. Apart from the charge numbers, θ depends on ℓ, N_A ρ and I. It has the unit kg/mol, as does N_A ρ ℓ³ = (9/(2π))A². The three quantities form one dimensionless group, N_A ρ I ℓ³ = (κℓ)²/(8π). Hence θ is A² times a function of A²I and the charge numbers.

Equation (7) reduces this further. Put

p = z_i z_j,  δ = ln(z_j/z_i),  x = x_ij,  I* = 1/(36p²A²).

Then I = I* x², x_ii = x e^(−δ) and x_jj = x e^δ, so that

θ = 9p³A² D/x²,  D = J(x) − ½J(x e^(−δ)) − ½J(x e^δ).  (8)

Two parameters remain. The coupling x is the distance pℓ, at which the unscreened repulsion of i and j equals k_B T, divided by the screening length. The asymmetry δ measures the charge ratio.

D is −½ times a second difference of J in the variable ln x. Write J_n = (x d/dx)ⁿ J. Since u is proportional to x, differentiating (5) twice gives

J₂ = (1/x) ∫₀^∞ ω(u) y² dy,
ω = u²h″ − uh′ + h = 1 + u²/2 − (1 + u + u²) e^(−u).

Now ω(0) = 0 and ω′ = u[1 − (1 − u)e^(−u)] > 0 for u > 0, so J₂ > 0. Thus J is strictly convex in ln x, and θ is negative at every I for unequal charges. For equal charges δ = 0 and θ vanishes.

For the setting, ℓ = 0.696 nm, A = 0.377 (kg/mol)^(1/2), p = 6, δ = 0.405 and I* = 0.00544 mol/kg.

Question 3. Expand J for small x.

Solution. For x ≪ y ≪ 1 the energy u ≈ x/y is small and h ≈ u³/6. This range contributes (x²/6) ∫ dy/y ≈ −(x²/6) ln x to J. The constant beside the logarithm and the higher terms follow from the Mellin representation

h(u) = −(1/(2πi)) ∫ Γ(−t) u^t dt,

taken upward along Re t = 5/2, where i in 2πi is the imaginary unit. Closing the path to the right reproduces the power series of h, which starts with u³/6. Insert this in (5) and use ∫₀^∞ y^(2−t) e^(−ty) dy = Γ(3 − t) t^(t−3):

J(x) = −(1/(2πi)) ∫ Γ(−t) Γ(3 − t) t^(t−3) x^(t−1) dt.  (9)

To the right of the path lie double poles at t = k = 3, 4, 5, … With t = k + s and the digamma function ψ,

Γ(−t) Γ(3 − t) = −[1 − sψ(k + 1) − sψ(k − 2) + …]/[k! (k − 3)! s²],
t^(t−3) x^(t−1) = k^(k−3) x^(k−1) [1 + s(ln x + ln k + 1 − 3/k) + …].

The path closes clockwise, which cancels the minus sign in (9), so J is the sum of the residues:

J(x) = −Σ_(k≥3) k^(k−3) x^(k−1) (ln x + c_k)/[k! (k − 3)!],
c_k = ln k + 1 − 3/k − ψ(k + 1) − ψ(k − 2).  (10)

The ratio of successive coefficients falls as 1/k, so the series converges for every x > 0. Its first terms are

J = −(x²/6)(ln x + c₃) − (x³/6)(ln x + c₄) + O(x⁴ ln x).  (11)

With Euler's constant γ, the constants are c₃ = ln 3 + 2γ − 11/6 = 0.4197 and c₄ = ln 4 + 2γ − 17/6 = −0.2926.

Question 4. Derive the limiting law and its leading corrections.

Solution. Under the operation that forms D from J, a term −xⁿ(ln x + c) becomes

xⁿ[(cosh nδ − 1)(ln x + c) + δ sinh nδ] = 2xⁿ sinh²(nδ/2) [ln x + c + δ coth(nδ/2)].

Applied to (11), this gives

D = (x²/3) sinh²δ [ln x + c₃ + δ coth δ]
  + (x³/3) sinh²(3δ/2) [ln x + c₄ + δ coth(3δ/2)] + O(x⁴ ln x).  (12)

Now use sinh²δ = (z_j² − z_i²)²/(4p²), sinh²(3δ/2) = (z_j³ − z_i³)²/(4p³) and ln x = ½ ln(I/I*) in (8):

θ = S ln(I/I₀) + C √I ln(I/I₁) + O(I ln I),  (13)

S = (3/8) p (z_j² − z_i²)² A²,  C = (9/4) p (z_j³ − z_i³)² A³,
I₀ = I* exp(−2c₃ − 2δ coth δ),  I₁ = I* exp(−2c₄ − 2δ coth(3δ/2)).  (14)

Replacing I₀ by a fixed reference m° = 1 mol/kg changes the first term by a constant. The limiting law is therefore

θ ~ (3/8) z_i z_j A² (z_i² − z_j²)² ln(I/m°)  as I → 0,  (15)

in the sense that the ratio of the two sides tends to 1. The coefficient θ diverges to −∞, while its contribution 2m_i m_j θ to g vanishes as I² ln I at fixed salt ratio.

The first correction to (15) is the constant S ln(m°/I₀), whose relative size decays as 1/|ln(I/m°)|. Once that constant is included, the next correction is of relative order √I.

For the setting, S = (225/4)A² = 7.98 kg/mol and C = 261 (kg/mol)^(3/2), with I₀ = 2.85 × 10⁻⁴ mol/kg and I₁ = 0.00219 mol/kg. At I = 1 × 10⁻⁶ mol/kg the right side of (15) is −110 kg/mol, the term S ln(I/I₀) is −45.1 kg/mol, and the full series gives θ = −47.2 kg/mol. For I > I₀ the term S ln(I/I₀) is positive, whereas θ is negative, so its use requires I < I₀.

Question 5. Find the behaviour at large x and its leading correction.

Solution. In (5) the terms −u and u²/2 integrate to −x and x²/4. Hence

J = x/4 − 1 + P(x)/x,  P(x) = ∫₀^∞ (1 − e^(−u)) y² dy.  (16)

The relation y e^y = x/u is solved by y = W(x/u), where W is the principal branch of Lambert's function. Integration by parts then gives

P = (1/3) ∫₀^∞ e^(−u) W(x/u)³ du.

Expand W(x/u)³ in powers of ln u. With dW/d ln x = W/(1 + W) and ∫₀^∞ e^(−u) ln u du = −γ,

P = W³/3 + γW³/(1 + W) + O(W),  W = W(x) ~ ln x.  (17)

The constant −1 of (16) cancels in D, and the term x/4 contributes −(x/2) sinh²(δ/2). Since sinh²(δ/2) = (z_j − z_i)²/(4p),

θ = −(3/16) p (z_j − z_i)² (A/√I)(1 + η),  (18)

η = [e^δ P(x e^(−δ)) + e^(−δ) P(x e^δ) − 2P(x)]/[x² sinh²(δ/2)].  (19)

As x → ∞ at fixed δ, the three values of P agree up to a relative difference of order 1/ln x. The bracket tends to 4P sinh²(δ/2), and

η ~ 4P/x² ~ (4/3)(ln x)³/x².

Thus θ approaches zero as −I^(−1/2), and the charge factor has changed from (z_j² − z_i²)² to (z_j − z_i)². For the setting the leading term is −(9/8)A/√I.

The correction η is positive for sufficiently large x. At I = 0.1 mol/kg, where x = 4.29, quadrature of (19) gives η = −0.0243. The correction therefore changes sign at a higher ionic strength, and (19) is needed in place of its asymptotic form at this I.

Question 6. Locate the crossover in ionic strength and tabulate θ.

Solution. First test whether the two limiting forms intersect. Put x₀ = (I₀/I*)^(1/2) = exp(−c₃ − δ coth δ). The ratio of S ln(I/I₀) to the leading term of (18) is

(8/3) cosh²(δ/2) x ln(x₀/x).

It is greatest at x = x₀/e. Because cosh²(δ/2) < e^δ and δ coth δ > δ, this maximum is below (8/3) exp(−1 − c₃) = 0.645, which is less than 1. The two forms do not intersect for any charge ratio. For the setting the maximum is 0.234.

The crossover is therefore defined through the local exponent

ν = −d ln|θ|/d ln I = 1 − ½ d ln|D|/d ln x.  (20)

By (13), ν ≈ 1/ln(I₀/I) tends to 0 at small I. By (18), ν tends to ½ at large I. Take the crossover at the midpoint ν = ¼, that is, at d ln|D|/d ln x = 3/2. Solving with the series (10) gives x_c = 0.102 and I_c = 5.68 × 10⁻⁵ mol/kg, which lies below both I₀ and I*.

The edges of the crossover region follow from a tolerance of 10% of θ for the logarithmic form and of the same size in η for the power law. The term S ln(I/I₀) falls short of θ in magnitude by this fraction at I = 4.8 × 10⁻⁶ mol/kg. The correction η equals −0.1 at I = 0.015 mol/kg.

In the table θ comes from (8), with the series (10) for x < 1 and quadrature of (5) for x > 1. The last four columns are in kg/mol, and (13) is listed for I < I₀.

I (mol/kg) | x | θ | first term of (13) | two terms of (13) | (18) with η = 0
1 × 10⁻⁶ | 0.0136 | −47.2 | −45.1 | −47.1 | −424
1 × 10⁻⁵ | 0.0429 | −31.5 | −26.7 | −31.2 | −134
1 × 10⁻⁴ | 0.136 | −18.4 | −8.37 | −16.4 | −42.4
0.001 | 0.429 | −9.07 | – | – | −13.4
0.01 | 1.36 | −3.71 | – | – | −4.24
0.1 | 4.29 | −1.31 | – | – | −1.34

Question 7. Treat small and large charge asymmetry at fixed x.

Solution. Regard δ as continuous. Taylor expansion of (8) in ln x gives

D = −(δ²/2) J₂ − (δ⁴/24) J₄ + O(δ⁶).

The mixing term starts quadratically in δ, with relative correction δ²J₄/(12J₂). By (11) and (16), J₄/J₂ tends to 4 as x → 0 and to 1 as x → ∞. The correction is then δ²/3 or δ²/12, and it reaches unity at δ = √3 or δ = 2√3. For Mg²⁺ with La³⁺ the two corrections are 0.0548 and 0.0137, so this pair lies on the side of small asymmetry in both limits.

For large δ, use (16) for J(x e^δ) and (11) for J(x e^(−δ)):

D = −x e^δ/8 + J(x) + ½ + O(δ³ e^(−δ)).

The leading term is −x_jj/8 and comes from pairs of the more highly charged ion. It outweighs the constant once x_jj > 4 + 8J(x). The same ion sets the scale of the logarithm: as δ → ∞, δ coth δ − δ tends to zero, and (14) becomes I₀ ≈ exp(−2c₃)/(36 z_j⁴ A²).

Question 8. Find the dependence on the solvent and on a core between the cations.

Solution. By (1) and (3), A² is proportional to ρ/(εT)³. Since θ is A² times a function of A²I, at fixed I and ρ

∂ ln|θ|/∂ ln(εT) = −3(1 − ν).

Large εT means small x, where the exponent tends to −3. Small εT means large x, where it tends to −3/2. Each characteristic ionic strength of Question 6 scales as (εT)³/ρ. Halving εT thus raises S by a factor 8, to 63.9 kg/mol, and lowers I_c to 7.11 × 10⁻⁶ mol/kg.

Now give the cation pairs a distance of closest approach a. Removing e^(−u) from h for r < a adds to λ_αβ the amount

Δλ_αβ = 2π N_A ρ ∫₀^a exp(−u_αβ) r² dr.

This lies between 0 and 2π N_A ρ a³/3 at every I, so it cannot alter the coefficient S of the logarithm. As I → 0, the substitution r = a/t gives

Δλ_αβ = 2π N_A ρ a³ E₄(b),  b = z_α z_β ℓ/a,  E₄(b) = ∫₁^∞ e^(−bt) t^(−4) dt.

For a large core, b ≪ 1, expanding the exponential gives E₄ ≈ 1/3 − b/2. For a small core, b ≫ 1, integration by parts gives E₄ ≈ (e^(−b)/b)(1 − 4/b). The crossover lies at b of order 1, where the repulsion at contact equals k_B T.

With an assumed a = 0.5 nm, b is 5.57 for Mg–Mg, 8.36 for Mg–La and 12.5 for La–La, all above 1. As I → 0, the first line of (7) then gives the limiting shift Δθ = −1.4 × 10⁻⁴ kg/mol. It multiplies I₀ by exp(−Δθ/S), with |Δθ|/S = 1.7 × 10⁻⁵.

Question 9. Find the dependence on the salt ratio and the effect on the activity coefficients.

Solution. MgCl₂ contributes 3m_i to I and LaCl₃ contributes 6m_j. Let Y be the fraction of I due to LaCl₃, so that m_i = (1 − Y)I/3 and m_j = YI/6. The mixing term in g is

g_θ = 2m_i m_j θ = Y(1 − Y) I² θ/9.

At fixed I its magnitude is greatest at Y = ½. As I → 0 it becomes (25/4) A² Y(1 − Y) I² ln(I/I₀).

The mean activity coefficient γ± of a salt is defined by equating ln γ±, times the number of ions in the formula unit, to the derivative of g with respect to the molality of that salt. With dθ/dI = −νθ/I from (20), the shares of g_θ are

Δ ln γ±(LaCl₃) = (1 − Y)(1 − νY) Iθ/6,
Δ ln γ±(MgCl₂) = Y[1 − ν(1 − Y)] Iθ/9.

Each vanishes for the pure salt. For a trace of LaCl₃ in MgCl₂ the first tends to Iθ/6, with relative correction −(1 + ν)Y. For a trace of MgCl₂ in LaCl₃ the second tends to Iθ/9, with relative correction −(1 + ν)(1 − Y). At I = 0.01 mol/kg these trace values are −0.00619 and −0.00413.

The term −4 I^(3/2) A of g gives ln γ±(LaCl₃) = −9 I^(1/2) A. The ratio of the trace value Iθ/6 to this Debye–Hückel value is −(θ/54) I^(1/2)/A. It vanishes as √I ln(I₀/I) in the dilute limit, equals 0.0183 at I = 0.01 mol/kg, and by (18) tends to 1/48 at large x.